# Averaging Internal and Free Energy to Compare White and Gray Tin: verification in Python

```python
# RESULT UNDER TEST: with Fermi-Dirac smearing of width t = kT, a metal has
#   F = E0 - a t^2 - b t^4,  E = F + TS = E0 + a t^2 + 3 b t^4,
#   (E + F)/2 = E0 + b t^4,  a = pi^2 g/6,
#   b = 7 pi^4 g''/360 - pi^4 g'^2/(72 g).
# E: internal energy, F: free energy, S: entropy, E0: zero-temperature energy,
# g: density of states at the Fermi level, both spins, primes = d/d(energy).
# The formula for b holds for fixed bands; self-consistency changes b.
# Tin: plane-wave LDA, GTH pseudopotential, two atoms at +d and -d, so that
# the Hamiltonian is real. Internal units are hartree and bohr.
from itertools import permutations, product
import numpy as np
from scipy import constants as sc
from scipy.fft import fftn, ifftn, fftshift
from scipy.interpolate import CubicSpline
from scipy.linalg import eigh
from scipy.ndimage import map_coordinates
from scipy.optimize import brentq
from scipy.special import expit, entr, gamma, spherical_jn
from pyscf.pbc import gto, df
from pyscf.dft import libxc

HA = sc.physical_constants['Hartree energy in eV'][0]
BOHR = sc.physical_constants['Bohr radius'][0] * 1e10
KB = sc.k / sc.e
MEV = 1000 * HA / 2          # hartree per two-atom cell -> meV per atom
NB, NG = 10, 27              # bands kept, FFT points per axis
NTOT = NG**3
CENTRE = 13 * (NG * NG + NG + 1)


def fermi(e, w, kT, N=8.0, g=2.0):
    """Chemical potential, band energy and T*S at fixed electron number."""
    mu = brentq(lambda m: g * np.sum(w @ expit((m - e) / kT)) - N,
                e.min(), e.max(), xtol=1e-14)
    f = expit((mu - e) / kT)
    return (mu, g * np.sum(w @ (f * e)),
            kT * g * np.sum(w @ (entr(f) + entr(1 - f))))


# ---------- model tests ----------
# Free electrons: N = 1, Fermi energy 1, g = 1.5 sqrt(energy), E0 = 3/5.
x = np.linspace(0, 2, 20001)
wx = 3 * x**2 * (x[1] - x[0])
t = 0.03
_, E, TS = fermi(x[:, None]**2, wx, t, 1.0, 1.0)
g0, g1, g2 = 1.5, 0.75, -0.375
a_th = np.pi**2 * g0 / 6
b_th = 7 * np.pi**4 * g2 / 360 - np.pi**4 * g1**2 / (72 * g0)
a_num, b_num = TS / 2 / t**2, (E - TS / 2 - 0.6) / t**4
assert abs(a_num / a_th - 1) < 0.01
assert abs(b_num / b_th - 1) < 0.03

# Parabolic bands touching at the Fermi level: the error power is 5/2.
wt = wx.copy()
wt[-1] /= 2
_, E, TS = fermi(np.stack([-x**2, x**2], 1), wt, t, wt.sum(), 1.0)
Ez = -np.sum(wt * x**2)
touch = (E - TS / 2 - Ez) / (Ez - (E - TS))
assert abs(touch - 0.25) < 1e-3

# Self-consistent chain: site energies +D, -D, hopping 1, mean-field U = 1,
# one electron per two-site cell, m = difference of the site occupations.
kc = (np.arange(8000) + 0.5) * np.pi / 8000
wc = np.full(8000, 1 / 8000)
U = 1.0


def chain_out(D, kT, m):
    gap = D + U * m / 2
    e = np.sqrt(gap**2 + 4 * np.cos(kc / 2)**2)
    lev = np.stack([-e, e], 1)
    if kT == 0:
        f = np.stack([kc < np.pi / 2, np.zeros(8000)], 1).astype(float)
        E, TS = 2 * np.sum(wc @ (f * lev)), 0.0
    else:
        mu, E, TS = fermi(lev, wc, kT, 1.0)
        f = expit((mu - lev) / kT)
    m_out = 2 * np.sum(wc * (f[:, 1] - f[:, 0]) * gap / e)
    return E - U * m**2 / 4, TS, m_out


def chain(D, kT):
    m = brentq(lambda y: chain_out(D, kT, y)[2] - y, -1, 1, xtol=1e-13)
    return chain_out(D, kT, m)[:2] + (m,)


Ec0, _, m0 = chain(0.5, 0)
frozen = []
for t in (0.02, 0.04):
    E, TS, m = chain(0.5, t)
    assert abs(E - TS / 2 - Ec0) < 0.1 * (E - Ec0)
    Ef, TSf, _ = chain_out(0.5, t, m0)
    frozen.append((Ef - TSf) - (E - TS))
chain_ratio = frozen[1] / frozen[0]
assert 13 < chain_ratio < 19         # fourth power would give 16
h = 1e-3
Ep, TSp, _ = chain(0.5 + h, 0.1)
Em, TSm, _ = chain(0.5 - h, 0.1)
m_ref = chain(0.5, 0.1)[2]
dF = ((Ep - TSp) - (Em - TSm)) / (2 * h)
dA = ((Ep - TSp / 2) - (Em - TSm / 2)) / (2 * h)
assert abs(dF - m_ref) < 1e-5 and abs(dA - m_ref) > 1e-4


# ---------- plane-wave description of tin ----------
class Crystal:
    def __init__(self, prim, lengths, d, perms, shifts):
        self.vol = abs(np.linalg.det(prim))
        self.lengths, self.d = np.array(lengths), np.array(d)
        self.perms, self.shifts = perms, np.array(shifts)
        B = 2 * np.pi * np.linalg.inv(prim).T
        r = np.rint(np.fft.fftfreq(NG, 1 / NG)).astype(int)
        ints = np.stack(np.meshgrid(r, r, r, indexing='ij'), -1)
        G = ints @ B
        self.G2 = np.sum(G**2, -1)
        self.small = ints[np.all(abs(ints) <= 9, axis=-1)]
        self.Gsmall = self.small @ B
        self.cell = gto.M(atom=[['Sn', self.d], ['Sn', -self.d]], a=prim,
                          unit='B', basis={'Sn': [[0, [0.1, 1.0]]]},
                          pseudo='gth-pade', mesh=[NG] * 3, verbose=0)
        self.ewald = float(self.cell.energy_nuc())
        pp = self.cell._pseudo['Sn']
        self.pp, Z, rl = pp, sum(pp[0]), pp[1]
        assert Z == 4
        y = self.G2 * rl**2
        poly = [1, 3 - y, 15 - 10*y + y**2, 105 - 105*y + 21*y**2 - y**3]
        short = sum(c * p for c, p in zip(pp[3], poly))
        safe = np.where(self.G2 > 0, self.G2, 1)
        coul = np.where(self.G2 > 0, -4*np.pi*Z*np.exp(-y/2)/safe,
                        2*np.pi*Z*rl**2)
        v = coul + (2*np.pi)**1.5 * rl**3 * np.exp(-y/2) * short
        struct = 2 * np.cos(G @ self.d)
        self.vion = v * struct / self.vol
        self.kern = np.where(self.G2 > 0, 4 * np.pi / safe, 0)
        self.guess = Z * struct * np.exp(-0.8 * self.G2) / self.vol


def kmesh(c, n, full):
    """Midpoint mesh; full=True uses all point symmetry on one octant."""
    n = np.array(n)
    top = 2 * n if full else 4 * n
    P = np.stack(np.meshgrid(*[np.arange(1, s, 2) for s in top],
                             indexing='ij'), -1).reshape(-1, 3)
    if full:
        ops = list(product(c.perms, product((1, -1), repeat=3)))
    else:
        ops = [((0, 1, 2), (1, 1, 1)), ((0, 1, 2), (-1, -1, -1))]
    best = np.full(len(P), 10**12)
    for p, s in ops:
        for shift in c.shifts:
            Q = (P[:, list(p)] * np.array(s) + 2 * n * shift) % (4 * n)
            best = np.minimum(best, Q @ np.array([10**6, 10**3, 1]))
    _, first, inv, cnt = np.unique(best, return_index=True,
                                   return_inverse=True, return_counts=True)
    f = P[first] / (2 * n)
    f = f - 2 * np.round(f / 2)
    return 2*np.pi*f / c.lengths, cnt / cnt.sum(), np.ravel(inv)


aw, cw, ag = 5.83, 3.18, 6.49        # rough typical lattice constants, angstrom
a, c_, b = aw / BOHR, cw / BOHR, ag / BOHR
white = Crystal(np.array([[-a, a, c_], [a, -a, c_], [a, a, -c_]]) / 2,
                [a, a, c_], [0, a / 4, c_ / 8], [(0, 1, 2), (1, 0, 2)],
                [[0, 0, 0], [1, 1, 0], [1, 0, 1], [0, 1, 1]])
gray = Crystal(np.array([[0, b, b], [b, 0, b], [b, b, 0]]) / 2,
               [b, b, b], [b / 8] * 3, list(permutations(range(3))),
               [[0, 0, 0], [1, 1, 1]])

# Radial Fourier transforms of the separable projectors by quadrature.
rr, qq = np.linspace(0, 12, 1201), np.linspace(0, 5.2, 261)
channels = []
for l, (rl, npj, hm) in enumerate(white.pp[5:]):
    if npj == 0:
        continue
    hm = np.array(hm, float).reshape(npj, npj)
    hm = np.triu(hm) + np.triu(hm, 1).T
    fs = []
    for i in range(npj):
        s = l + 2 * i + 1.5
        p = (np.sqrt(2) * rr**(l + 2*i) * np.exp(-rr**2 / (2*rl**2))
             / (rl**s * np.sqrt(gamma(s))))
        assert abs(np.sum(p**2 * rr**2) * rr[1] - 1) < 1e-8
        fs.append(CubicSpline(qq, 4 * np.pi * rr[1] * (
            spherical_jn(l, np.outer(qq, rr)) @ (p * rr**2))))
    channels.append((l, fs, hm))


def harmonics(u):
    X, Y, Z = u.T
    s3 = np.sqrt(3)
    return [np.full((len(u), 1), np.sqrt(1 / (4*np.pi))),
            np.sqrt(3 / (4*np.pi)) * u,
            np.sqrt(5 / (4*np.pi)) * np.stack(
                [s3*X*Y, s3*Y*Z, s3*Z*X, s3*(X*X - Y*Y)/2,
                 (3*Z*Z - 1)/2], 1)]


def plane_waves(c, k, ecut):
    """Kinetic + nonlocal matrix, potential codes, G integers, k+G."""
    q = k + c.Gsmall
    keep = np.sum(q**2, 1) < 2 * ecut
    q, m = q[keep], c.small[keep]
    s = np.sqrt(np.sum(q**2, 1))
    Y = harmonics(q / np.maximum(s, 1e-12)[:, None])
    phases = (np.cos(q @ c.d), np.sin(q @ c.d))
    left, right = [], []
    for l, fs, hm in channels:
        cols = [np.hstack([(f(s) * p)[:, None] * Y[l] for p in phases])
                for f in fs]
        for i in range(len(fs)):
            left.append(cols[i])
            right.append(sum(hm[i, j] * cols[j] for j in range(len(fs))))
    H = np.hstack(left) @ np.hstack(right).T * (2 / c.vol)
    H[np.diag_indices(len(s))] += s**2 / 2
    return H, m @ np.array([NG * NG, NG, 1]), m, q


def add_potential(H, code, V):
    return H + V[code[:, None] - code[None, :] + CENTRE]


def potential(c, nG):
    """Effective potential and the double-counting plus ion-ion energy."""
    n = np.maximum(ifftn(nG).real * NTOT, 1e-9)
    exc, vxc = libxc.eval_xc('lda,pw', n.ravel(), 0, deriv=1)[:2]
    exc = np.reshape(exc, n.shape)
    vx = np.reshape(vxc[0], n.shape)
    vh = c.kern * nG
    dc = (-c.vol * np.sum(vh * nG) / 2 + c.vol * np.mean(n * (exc - vx))
          + c.ewald)
    return fftshift(c.vion + vh + fftn(vx).real / NTOT).ravel(), dc


def scf(c, mesh, kT, nG, ecut):
    """Self-consistent density; also the Harris free energy of each step."""
    ks, w, _ = kmesh(c, mesh, False)
    pws = [plane_waves(c, k, ecut) for k in ks]
    hist, ins, res = [], [], []
    for _ in range(25):
        V, dc = potential(c, nG)
        sol = [eigh(add_potential(H, code, V), subset_by_index=[0, NB - 1],
                    driver='evr', overwrite_a=True, check_finite=False)
               for H, code, _, _ in pws]
        e = np.array([s[0] for s in sol])
        mu, E, TS = fermi(e, w, kT)
        hist.append(E - TS + dc)
        occ = expit((mu - e) / kT)
        rho = np.zeros((NG,) * 3)
        for (_, _, m, _), (_, cv), f, wk in zip(pws, sol, occ, w):
            on = f > 1e-6
            grid = np.zeros((on.sum(),) + (NG,) * 3, complex)
            grid[:, m[:, 0], m[:, 1], m[:, 2]] = cv[:, on].T
            psi = ifftn(grid, axes=(1, 2, 3)) * NTOT
            rho += 2 * wk / c.vol * np.einsum(
                'b,bxyz->xyz', f[on], psi.real**2 + psi.imag**2)
        r = fftn(rho).real / NTOT - nG
        if c.vol * np.mean(abs(ifftn(r).real)) * NTOT < 4e-3:
            return nG, hist
        ins, res = (ins + [nG])[-6:], (res + [r])[-6:]
        A = np.array([[np.sum(p * q) for q in res] for p in res])
        z = np.linalg.lstsq(A / np.trace(A), np.ones(len(res)),
                            rcond=1e-12)[0]
        z /= z.sum()
        nG = sum(zi * (p + 0.6 * q) for zi, p, q in zip(z, ins, res))
    raise RuntimeError('density did not converge')


def bands(c, mesh, V, ecut):
    ks, w, inv = kmesh(c, mesh, True)
    e = []
    for k in ks:
        H, code, _, _ = plane_waves(c, k, ecut)
        e.append(eigh(add_potential(H, code, V), eigvals_only=True,
                      subset_by_index=[0, NB - 1], driver='evr',
                      overwrite_a=True, check_finite=False))
    e = np.array(e)
    return e, w, e[inv].reshape(tuple(mesh) + (NB,))


def refine(grid, factor=4):
    """Spline each sorted band to a finer midpoint mesh with mirror edges."""
    ax = [(np.arange(factor * s) + 0.5) / factor - 0.5
          for s in grid.shape[:3]]
    X = np.array(np.meshgrid(*ax, indexing='ij'))
    return np.stack([map_coordinates(grid[..., i], X, order=3,
                     mode='reflect').ravel() for i in range(NB)], 1)


def filled(e):
    """Zero-temperature band energy and Fermi level by filling."""
    s = np.sort(e.ravel())
    n = 4 * len(e)
    return 2 * s[:n].sum() / len(e), (s[n - 1] + s[n]) / 2


def smeared(e, kT):
    return fermi(e, np.full(len(e), 1 / len(e)), kT)


# Ionic Hamiltonian against an independent Gaussian-orbital evaluation.
kt = np.array([0.11, 0.07, 0.19])
H, code, _, q = plane_waves(white, kt, 10.0)
H = add_potential(H, code, fftshift(white.vion).ravel())
al = 0.1
cg = ((2*al/np.pi)**0.75 * (np.pi/al)**1.5 * np.exp(-np.sum(q**2, 1)/(4*al))
      * np.exp(-1j * q @ white.d) / np.sqrt(white.vol))
mine = (cg.conj() @ H @ cg).real
kin = np.reshape(np.asarray(white.cell.pbc_intor('int1e_kin', kpts=kt)), (2, 2))
ppm = np.reshape(np.asarray(
    df.FFTDF(white.cell, kt.reshape(1, 3)).get_pp(kt)), (2, 2))
ham_diff = abs(mine - (kin + ppm)[0, 0].real)
assert ham_diff < 1e-5

# Densities, then bands and energies in the frozen potentials.
E_DENS, E_CUT, E_HIGH = 6.0, 8.0, 10.0
T0 = 0.2 / HA
nw, hw = scf(white, (2, 2, 4), T0, white.guess, E_DENS)
ng, hg = scf(gray, (2, 2, 2), T0, gray.guess, E_DENS)
Vw, dcw = potential(white, nw)
Vg, dcg = potential(gray, ng)
_, hot = scf(white, (3, 3, 4), 0.4 / HA, nw, E_DENS)
dens_shift = (hot[0] - hot[-1]) * MEV

mesh_w, mesh_g = (8, 8, 14), (6, 6, 6)
ew = refine(bands(white, mesh_w, Vw, E_CUT)[2])
eg = refine(bands(gray, mesh_g, Vg, E_CUT)[2])
ew_c = refine(bands(white, (6, 6, 10), Vw, E_CUT)[2])
eg_c = refine(bands(gray, (4, 4, 4), Vg, E_CUT)[2])
Ew0, efw = filled(ew)
Eg0, efg = filled(eg)
gap0 = (Ew0 + dcw - Eg0 - dcg) * MEV
k_shift = ((Ew0 - filled(ew_c)[0]) - (Eg0 - filled(eg_c)[0])) * MEV

widths = (0.05, 0.1, 0.2, 0.3, 0.4)
rows_w, rows_g = {}, {}
for width in widths:
    for e, E0, rows in ((ew, Ew0, rows_w), (eg, Eg0, rows_g)):
        mu, E, TS = smeared(e, width / HA)
        rows[width] = np.array([E - E0, E - TS - E0, E - TS/2 - E0]) * MEV
        assert expit((mu - e[:, -1].min()) * HA / width) < 1e-3

win = 0.15
dos = np.sum(abs(ew - efw) < win / HA) / len(ew) / (2 * win)
coef_count = np.pi**2 / 6 * dos * 1000
coef_smear = (rows_w[0.05][0] - rows_w[0.05][1]) / 2 / 0.05**2
assert abs(coef_smear / coef_count - 1) < 0.15
assert abs(rows_w[0.1][2]) < 0.25 * abs(rows_w[0.1][0])
assert abs(rows_w[0.2][2]) < 0.5 * min(abs(rows_w[0.2][:2]))
Fp, Fm = [(lambda r: r[1] - r[2])(smeared(ew, v / HA))
          for v in (0.205, 0.195)]
TS2 = smeared(ew, T0)[2]
assert abs(-(Fp - Fm) / (0.01 / HA) * T0 / TS2 - 1) < 1e-3
TS4 = smeared(ew, 0.4 / HA)[2] * MEV
assert abs(dens_shift) < 0.05 * TS4

cut = []
for c, V, mesh in ((white, Vw, (3, 3, 5)), (gray, Vg, (3, 3, 3))):
    avg = []
    for ec in (E_CUT, E_HIGH):
        e, w, _ = bands(c, mesh, V, ec)
        _, E, TS = fermi(e, w, T0)
        avg.append(E - TS / 2)
    cut.append((avg[1] - avg[0]) * MEV)
cut_shift = cut[0] - cut[1]
assert abs(k_shift) < 10 and abs(cut_shift) < 10

# Spin-orbit estimate: p-projector L.S operator in the lowest 20 bands.
eps = np.zeros((3, 3, 3))
for i, j, k in ((0, 1, 2), (1, 2, 0), (2, 0, 1)):
    eps[i, j, k], eps[i, k, j] = 1, -1
pauli = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]])
p_shape = [fs[0] for l, fs, _ in channels if l == 1][0]


def so_parts(c, V, k):
    H, code, _, q = plane_waves(c, k, E_DENS)
    ev, cv = eigh(add_potential(H, code, V), subset_by_index=[0, 19],
                  driver='evr')
    s = np.sqrt(np.sum(q**2, 1))
    R = (p_shape(s) / np.sqrt(c.vol))[:, None] * harmonics(
        q / np.maximum(s, 1e-12)[:, None])[1]
    W = np.zeros((40, 40), complex)
    for sign in (1, -1):
        amp = (R * np.exp(sign * 1j * (q @ c.d))[:, None]).T @ cv
        for ax in range(3):
            W += np.kron(amp.conj().T @ (-1j * eps[ax]) @ amp, pauli[ax] / 2)
    return ev, W


ev, W = so_parts(gray, Vg, np.zeros(3))
gamma_levels = (ev[1:5] - efg) * HA
i3 = min((1, 2), key=lambda i: ev[i + 2] - ev[i])
sub = W[2*i3:2*i3 + 6, 2*i3:2*i3 + 6]
SPLIT = 0.8                          # rough gray-tin splitting, eV
strength = SPLIT / HA / np.ptp(np.linalg.eigvalsh(sub))
so = []
for c, V, mesh in ((white, Vw, (3, 3, 5)), (gray, Vg, (3, 3, 3))):
    ks, w, _ = kmesh(c, mesh, True)
    e0, e1 = [], []
    for k in ks:
        ev, W = so_parts(c, V, k)
        e0.append(ev)
        e1.append(np.linalg.eigvalsh(np.kron(np.diag(ev), np.eye(2))
                                     + strength * W))
    r0 = fermi(np.array(e0), w, T0)
    r1 = fermi(np.array(e1), w, T0, g=1.0)
    so.append(((r1[1] - r1[2]/2) - (r0[1] - r0[2]/2)) * MEV)

T_USE, TH_G, TH_W = 286.0, 230.0, 200.0      # rough temperatures, K
# The vibrational shift is very sensitive to these Debye temperatures;
# tabulated room-temperature entropies give about twice the value found here.
vib = -3 * KB * T_USE * 1000 * np.log(TH_G / TH_W)
BULK, DV = 55.0, 0.03                        # rough GPa and volume error
vol_atom = white.vol * BOHR**3 / 2
relax = 0.5 * BULK * 1e9 * vol_atom * 1e-30 * DV**2 / sc.e * 1000
el_use = -coef_count * (KB * T_USE)**2

print(f'free gas a: numeric {a_num:.4f}, formula {a_th:.4f} (EF=N=1)')
print(f'free gas b: numeric {b_num:.4f}, formula {b_th:.4f} (EF=N=1)')
print(f'touching bands: average error / free-energy error size {touch:.4f}')
print(f'chain: frozen-density error ratio on doubling T {chain_ratio:.2f}')
print(f'chain kT=0.1: dF/dD {dF:.6f}, m {m_ref:.6f}, dAverage/dD {dA:.6f}')
print(f'ionic Hamiltonian mismatch {ham_diff:.1e} Ha')
print(f'white tin a {aw:.2f}, c {cw:.2f}; gray tin a {ag:.2f} angstrom')
print(f'cutoffs: density {E_DENS:.0f}, energy {E_CUT:.0f}, '
      f'check {E_HIGH:.0f} Ha')
print(f'octant k meshes: white {mesh_w}, gray {mesh_g}; refined 4x per axis')
print(f'density steps: white {len(hw)}, gray {len(hg)}')
print(f'width 0.2 eV corresponds to {0.2 / KB:.0f} K')
print(f'white tin DOS at Fermi level {dos:.4f} states/eV/atom')
print(f'quadratic coefficient: count {coef_count:.1f}, '
      f'smearing {coef_smear:.1f} meV/eV^2/atom')
print('errors from zero-temperature filling, meV/atom: E, F, average')
for width in widths:
    print(f'white kT={width:.2f} eV: ' +
          ', '.join(f'{v:.3f}' for v in rows_w[width]))
for width in widths:
    print(f'gray  kT={width:.2f} eV: ' +
          ', '.join(f'{v:.3f}' for v in rows_g[width]))
print(f'white minus gray, both filled at T=0: {gap0:.2f} meV/atom '
      f'= {gap0 * sc.e * sc.N_A * 1e-6:.3f} kJ/mol')
print('white smeared minus gray filled, meV/atom: E, F, average')
for width in (0.1, 0.2, 0.4):
    print(f'difference kT={width:.1f} eV: ' +
          ', '.join(f'{gap0 + v:.2f}' for v in rows_w[width]))
both = gap0 + rows_w[0.2][2] - rows_g[0.2][2]
print(f'both phases averaged at 0.2 eV: {both:.2f} meV/atom')
print(f'k-mesh shift of phase difference {k_shift:.2f} meV/atom')
print(f'cutoff shift of phase difference {cut_shift:.2f} meV/atom')
print(f'white density-reuse error at 0.4 eV {dens_shift:.3f} meV/atom')
print('gray levels 2-5 at Gamma (density cutoff) minus Fermi level (energy cutoff), eV: ' +
      ', '.join(f'{v:.3f}' for v in gamma_levels))
print(f'spin-orbit shifts (rough {SPLIT:.1f} eV splitting): white '
      f'{so[0]:.2f}, gray {so[1]:.2f} meV/atom')
print(f'spin-orbit shift of phase difference {so[0] - so[1]:.2f} meV/atom')
print(f'rough Debye temperatures: gray {TH_G:.0f}, white {TH_W:.0f} K')
print(f'vibrational shift of difference (input-sensitive) at {T_USE:.0f} K {vib:.2f} meV/atom')
print(f'relaxation scale ({BULK:.0f} GPa, {100*DV:.0f}% volume) '
      f'{relax:.2f} meV/atom')
print(f'white electronic free energy at {T_USE:.0f} K {el_use:.3f} meV/atom')
print('done: every assertion held')
```

Output:

```
free gas a: numeric 2.4652, formula 2.4674 (EF=N=1)
free gas b: numeric -1.2248, formula -1.2176 (EF=N=1)
touching bands: average error / free-energy error size 0.2500
chain: frozen-density error ratio on doubling T 16.32
chain kT=0.1: dF/dD -0.217369, m -0.217369, dAverage/dD -0.214739
ionic Hamiltonian mismatch 7.3e-11 Ha
white tin a 5.83, c 3.18; gray tin a 6.49 angstrom
cutoffs: density 6, energy 8, check 10 Ha
octant k meshes: white (8, 8, 14), gray (6, 6, 6); refined 4x per axis
density steps: white 5, gray 5
width 0.2 eV corresponds to 2321 K
white tin DOS at Fermi level 0.4650 states/eV/atom
quadratic coefficient: count 764.9, smearing 763.8 meV/eV^2/atom
errors from zero-temperature filling, meV/atom: E, F, average
white kT=0.05 eV: 1.910, -1.909, 0.001
white kT=0.10 eV: 7.622, -7.614, 0.004
white kT=0.20 eV: 32.044, -30.850, 0.597
white kT=0.30 eV: 74.916, -70.817, 2.050
white kT=0.40 eV: 135.813, -128.090, 3.862
gray  kT=0.05 eV: 0.185, -0.190, -0.002
gray  kT=0.10 eV: 1.160, -0.840, 0.160
gray  kT=0.20 eV: 10.751, -5.404, 2.674
gray  kT=0.30 eV: 41.504, -19.052, 11.226
gray  kT=0.40 eV: 100.969, -47.376, 26.796
white minus gray, both filled at T=0: 44.22 meV/atom = 4.266 kJ/mol
white smeared minus gray filled, meV/atom: E, F, average
difference kT=0.1 eV: 51.84, 36.60, 44.22
difference kT=0.2 eV: 76.26, 13.37, 44.82
difference kT=0.4 eV: 180.03, -83.87, 48.08
both phases averaged at 0.2 eV: 42.14 meV/atom
k-mesh shift of phase difference -3.36 meV/atom
cutoff shift of phase difference 1.70 meV/atom
white density-reuse error at 0.4 eV -0.513 meV/atom
gray levels 2-5 at Gamma (density cutoff) minus Fermi level (energy cutoff), eV: -0.749, 0.032, 0.032, 0.032
spin-orbit shifts (rough 0.8 eV splitting): white -41.56, gray -37.25 meV/atom
spin-orbit shift of phase difference -4.31 meV/atom
rough Debye temperatures: gray 230, white 200 K
vibrational shift of difference (input-sensitive) at 286 K -10.33 meV/atom
relaxation scale (55 GPa, 3% volume) 4.17 meV/atom
white electronic free energy at 286 K -0.465 meV/atom
done: every assertion held
```
